# Why fractionally occupied natural orbitals share a single effective energy level: test program

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: at a minimum of a density-matrix functional E[gamma],
the effective one-body Hamiltonian h_eff = dE/dgamma equals mu times the
identity on the space of fractionally occupied natural orbitals. Levels of
orbitals pinned at occupation 1 (0) lie at or below (at or above) mu.

Symbols: gamma = density matrix of one spin, n_k = its eigenvalues,
h = one-electron Hamiltonian, eri[p,q,r,s] = (pq|rs), c_k = +-sqrt(n_k),
g_k = (1/2) dE/dn_k for a closed shell (both spins change together).
Molecule: H2, 6-31G, full configuration interaction, electronic energies.
Model: E = tr(h gamma) + (U/2) tr(gamma^2), one spin species.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, fci

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def show(label, values, unit, digits=6):
    values = np.atleast_1d(values)
    text = " ".join(f"{v + 0.0:.{digits}f}" for v in values)
    print(f"{label}: {text} {unit}".rstrip())


# ---------- molecule and integrals in the Hartree-Fock orbital basis ----------
bond_length = 1.4
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, bond_length)]],
            unit="Bohr", basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.conv_tol_grad = 1e-8
mf.kernel()
orbitals = mf.mo_coeff
size = orbitals.shape[1]
h = orbitals.T @ mf.get_hcore() @ orbitals
eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", mol.intor("int2e"),
                orbitals, orbitals, orbitals, orbitals, optimize=True)

# ---------- exact two-electron ground state psi = sum C_ij i(1) j(2) ----------
identity = np.eye(size)
H_pair = (np.einsum("ik,jl->ijkl", h, identity)
          + np.einsum("ik,jl->ijkl", identity, h)
          + eri.transpose(0, 2, 1, 3)).reshape(size**2, size**2)
pair_energies, pair_states = np.linalg.eigh(H_pair)
E_exact = pair_energies[0]
C = pair_states[:, 0].reshape(size, size)
assert np.allclose(C, C.T, atol=1e-10)          # spin singlet
E_fci, ci = fci.direct_spin1.kernel(h, eri, size, (1, 1))
assert abs(E_fci - E_exact) < 1e-8
gamma = C @ C.T


# ---------- functionals of gamma and their numerical derivatives ----------
def exchange_integrals(v):
    return np.einsum("pk,ql,rk,sl,pqrs->kl", v, v, v, v, eri, optimize=True)


def best_signs(n, K):
    root = np.sqrt(n)
    trials = [root * np.array((1,) + s)
              for s in itertools.product((1, -1), repeat=size - 1)]
    return min(trials, key=lambda c: c @ K @ c)


def singlet_functional(g):
    n, v = np.linalg.eigh(g)
    assert n.min() > 0
    K = exchange_integrals(v)
    c = best_signs(n, K)
    return 2 * np.sum(h * g) + c @ K @ c


def normalized_functional(g):
    return singlet_functional(g / np.trace(g))


def hartree_fock_functional(g):
    coulomb = np.einsum("pqrs,pq,rs->", eri, g, g)
    exchange = np.einsum("prqs,pq,rs->", eri, g, g)
    return 2 * np.sum(h * g) + 2 * coulomb - exchange


def effective_hamiltonian(functional, g, step):
    """Central differences; the factor 1/2 accounts for the two spins."""
    result = np.zeros_like(g)
    for i in range(size):
        for j in range(i + 1):
            d = np.zeros_like(g)
            d[i, j] = d[j, i] = step
            slope = (functional(g + d) - functional(g - d)) / (2 * step)
            result[i, j] = result[j, i] = slope / (2 if i == j else 4)
    return result


assert abs(singlet_functional(gamma) - E_exact) < 1e-10
n, V = np.linalg.eigh(gamma)
n, V = n[::-1], V[:, ::-1]
assert n.min() > 1e-7 and n.max() < 1
step = 1e-3 * n.min()                          # keeps gamma positive
h_eff = effective_hamiltonian(singlet_functional, gamma, step)
mu = np.trace(h_eff) / size
deviation = np.abs(h_eff - mu * identity).max()
# The tolerance covers the finite step relative to the smallest occupation.
assert deviation < 5e-5
assert abs(mu - E_exact / 2) < 5e-5
rotation_mixing = np.abs(V - np.diag(np.diag(V))).max()
off_diagonal_gamma = np.abs(gamma - np.diag(np.diag(gamma))).max()
assert off_diagonal_gamma > 1e-4               # test basis is not natural

# Analytic derivative in the natural basis against the numerical one.
K = exchange_integrals(V)
c = best_signs(n, K)
h_diagonal = np.diag(V.T @ h @ V)
pair_part = (K @ c) / (2 * c)
g_formula = h_diagonal + pair_part
assert np.allclose(g_formula, np.diag(V.T @ h_eff @ V), atol=5e-5)
assert np.ptp(h_diagonal) > 0.1

# A different continuation in particle number shifts mu but keeps it flat.
h_eff_normalized = effective_hamiltonian(normalized_functional, gamma, step)
mu_normalized = np.trace(h_eff_normalized) / size
assert np.abs(h_eff_normalized).max() < 5e-5

# Away from the minimum: reduce only the second natural occupation.
factors = np.array([1, 1 / 4, 1 / 16])
levels_off = []
for factor in factors:
    changed = n.copy()
    changed[1] *= factor
    g = (V * changed) @ V.T
    derivative = effective_hamiltonian(singlet_functional, g,
                                       1e-3 * changed.min())
    levels_off.append(np.diag(V.T @ derivative @ V))
levels_off = np.array(levels_off)
drops = np.diff(levels_off[:, 1])
drop_ratio = drops[1] / drops[0]
assert np.all(drops < 0) and abs(drop_ratio - 2) < 2e-3  # n^(-1/2) law
assert np.all(levels_off[1:, 1] < levels_off[1:, 0] - 0.01)

# Hartree-Fock: integer occupations, so the levels are free to differ.
gamma_hf = np.diag(mf.mo_occ / 2)
h_eff_hf = effective_hamiltonian(hartree_fock_functional, gamma_hf, 1e-3)
assert np.allclose(h_eff_hf, np.diag(mf.mo_energy), atol=1e-6)
assert mf.mo_energy[0] < mf.mo_energy[1:].min()

# Removal energies from one- and two-body density matrices.
D, Gamma2 = fci.direct_spin1.make_rdm12(ci, size, (1, 1))
F = D @ h + np.einsum("qrst,prst->pq", eri, Gamma2)
assert np.allclose(F, F.T, atol=1e-7)
removal = np.sort(-eigh((F + F.T) / 2, D, eigvals_only=True))
ion_levels = np.linalg.eigvalsh(h)
assert np.allclose(removal, ion_levels - E_exact, atol=1e-5)

# ---------- model with full, fractional and empty natural orbitals ----------
U, particles = 1.0, 2.0
model_levels = np.array([-2.0, 0.0, 0.2, 2.0])
rng = np.random.default_rng(7)
Q0 = np.linalg.qr(rng.normal(size=(4, 4)))[0]
h_model = (Q0 * model_levels) @ Q0.T
upper = np.triu_indices(4, 1)


def model_gamma(x):
    A = np.zeros((4, 4))
    A[upper] = x[:6]
    Q = expm(A - A.T)
    return (Q * x[6:]) @ Q.T


def model_energy(x):
    g = model_gamma(x)
    return np.sum(h_model * g) + U / 2 * np.sum(g * g)


runs = []
for _ in range(6):
    start = np.r_[rng.normal(size=6), 0.7, 0.6, 0.4, 0.3]
    runs.append(minimize(
        model_energy, start, method="SLSQP", jac="3-point",
        bounds=[(None, None)] * 6 + [(0, 1)] * 4,
        constraints={"type": "eq", "fun": lambda x: x[6:].sum() - particles,
                     "jac": lambda x: np.r_[np.zeros(6), np.ones(4)]},
        options={"ftol": 1e-15, "maxiter": 400}))
valid = [r for r in runs if abs(r.x[6:].sum() - particles) < 1e-8]
best = min(valid, key=lambda r: r.fun)
g_model = model_gamma(best.x)
n_model, V_model = np.linalg.eigh(g_model)
n_model, V_model = n_model[::-1], V_model[:, ::-1]
h_eff_model = h_model + U * g_model
matrix_model = V_model.T @ h_eff_model @ V_model
level_model = np.diag(matrix_model)
fractional = (n_model > 1e-3) & (n_model < 1 - 1e-3)
assert fractional.sum() == 2
mu_model = level_model[fractional].mean()
# Tolerances cover the convergence of the numerical minimization.
block = matrix_model[np.ix_(fractional, fractional)]
assert np.allclose(block, mu_model * np.eye(2), atol=1e-4)
assert np.all(level_model[n_model >= 1 - 1e-3] < mu_model)
assert np.all(level_model[n_model <= 1e-3] > mu_model)
assert np.abs(h_eff_model @ g_model - g_model @ h_eff_model).max() < 1e-4


def clipped(m):
    return np.clip((m - model_levels) / U, 0, 1)


mu_clip = brentq(lambda m: clipped(m).sum() - particles, -3, 4)
assert abs(mu_clip - mu_model) < 1e-4
assert np.allclose(clipped(mu_clip), n_model, atol=1e-4)

# ---------- printed numbers ----------
print("H2, 6-31G, full configuration interaction")
show("Bond length", bond_length, "bohr", 2)
show("Number of spatial orbitals", size, "", 0)
show("Exact electronic energy in this basis", E_exact, "hartree")
show("Natural occupations n_k per spin", n, "", 7)
show("Signed amplitudes c_k", c, "")
show("One-electron part h_kk", h_diagonal, "hartree")
show("Pair part of g_k", pair_part, "hartree")
show("Sum g_k", g_formula, "hartree")
show("mu from finite differences", mu, "hartree")
show("mu from finite differences", mu * HARTREE_EV, "eV", 3)
show("Half the electronic energy", E_exact / 2, "hartree")
print(f"Largest deviation of h_eff from mu*identity: {deviation:.1e} hartree")
print(f"Largest off-diagonal gamma in test basis: {off_diagonal_gamma:.2e}")
show("mu for continuation E[gamma/tr gamma]", mu_normalized, "hartree", 5)
print("Second occupation reduced, other occupations held")
for factor, row in zip(factors, levels_off):
    show(f"g_1 g_2 g_3 g_4 at factor {factor:.4f}", row, "hartree", 4)
show("Ratio of successive drops of g_2", drop_ratio, "", 4)
print("Hartree-Fock functional and removal energies")
show("Hartree-Fock levels g_k", np.diag(h_eff_hf), "hartree", 5)
show("One-electron ion levels", ion_levels, "hartree", 5)
show("Removal energies from density matrices", removal, "hartree", 5)
show("Lowest removal energy", removal[0] * HARTREE_EV, "eV", 3)
show("Minus lowest Hartree-Fock level", -mf.mo_energy[0], "hartree", 5)
print("Four-level model, energies in units of U")
show("Particle number", particles, "", 1)
show("Levels of h", model_levels, "U", 3)
show("Natural occupations at the minimum", n_model, "", 4)
show("Levels of h_eff at the minimum", level_model, "U", 4)
show("mu of the model", mu_model, "U", 4)
show("Minimum energy of the model", best.fun, "U", 5)
print("checks complete")
```

It prints:

```
H2, 6-31G, full configuration interaction
Bond length: 1.40 bohr
Number of spatial orbitals: 4
Exact electronic energy in this basis: -1.865965 hartree
Natural occupations n_k per spin: 0.9856183 0.0117000 0.0025538 0.0001279
Signed amplitudes c_k: 0.992783 -0.108166 -0.050535 -0.011308
One-electron part h_kk: -1.247262 -0.494896 -0.177515 0.160554 hartree
Pair part of g_k: 0.314280 -0.438086 -0.755467 -1.093537 hartree
Sum g_k: -0.932982 -0.932982 -0.932982 -0.932982 hartree
mu from finite differences: -0.932982 hartree
mu from finite differences: -25.388 eV
Half the electronic energy: -0.932982 hartree
Largest deviation of h_eff from mu*identity: 6.4e-08 hartree
Largest off-diagonal gamma in test basis: 5.42e-03
mu for continuation E[gamma/tr gamma]: -0.00000 hartree
Second occupation reduced, other occupations held
g_1 g_2 g_3 g_4 at factor 1.0000: -0.9330 -0.9330 -0.9330 -0.9330 hartree
g_1 g_2 g_3 g_4 at factor 0.2500: -0.9282 -1.7106 -0.9690 -1.1678 hartree
g_1 g_2 g_3 g_4 at factor 0.0625: -0.9259 -3.2658 -0.9871 -1.2852 hartree
Ratio of successive drops of g_2: 2.0000
Hartree-Fock functional and removal energies
Hartree-Fock levels g_k: -0.59556 0.23825 0.77513 1.40329 hartree
One-electron ion levels: -1.27106 -0.60180 -0.15372 0.26746 hartree
Removal energies from density matrices: 0.59491 1.26417 1.71225 2.13342 hartree
Lowest removal energy: 16.188 eV
Minus lowest Hartree-Fock level: 0.59556 hartree
Four-level model, energies in units of U
Particle number: 2.0
Levels of h: -2.000 0.000 0.200 2.000 U
Natural occupations at the minimum: 1.0000 0.6000 0.4000 0.0000
Levels of h_eff at the minimum: -1.0000 0.6000 0.6000 2.0000 U
mu of the model: 0.6000 U
Minimum energy of the model: -1.16000 U
checks complete
```
